# A field-induced chiral spin liquid and its half-quantised thermal Hall effect

**Student:** A magnetic field normally polarises spins. Why should a weak one produce a quantised heat current in an insulator?

**Lecturer:** Take a definite model. Spins one-half sit on a honeycomb lattice, and each site has one link of each type $x,y,z$. With Pauli matrices $\sigma^\alpha$,

$$H=-J\sum_{\gamma\text{-links}}\sigma_j^\gamma\sigma_k^\gamma-\sum_j\mathbf h\cdot\boldsymbol\sigma_j ,\qquad J>0 .$$

The vector $\mathbf h$ is an energy. Call the first sum $H_0$ and the second, with its sign, $V$.

Each hexagon $p$ has an operator $W_p=\prod_{j\in p}\sigma_j^{\mathrm{out}(j)}$, where $\mathrm{out}(j)$ is the type of the link leaving the hexagon at $j$. Every $W_p$ commutes with $H_0$ and squares to one, so the states of $H_0$ fall into flux sectors.

**Student:** How does that solve an interacting problem?

**Lecturer:** Write each spin with four Majorana operators, normalised so that each squares to one and different ones anticommute:

$$\sigma^\alpha=i b^\alpha c,\qquad D=b^xb^yb^zc=1 .$$

Multiplying out gives $\sigma^x\sigma^y\sigma^z=iD$, so the constraint $D=1$ restores the spin algebra. On a link,

$$\sigma_j^\gamma\sigma_k^\gamma=-i\,u_{jk}\,c_jc_k,\qquad u_{jk}=i b_j^\gamma b_k^\gamma=-u_{kj}.$$

The $u_{jk}$ commute with $H_0$ and have eigenvalues $\pm1$. Once they are fixed, $H_0$ is quadratic in $c$. Lieb's theorem, for this bipartite hopping problem with reflection symmetry on a periodic lattice, puts the lowest energy in the flux-free sector. There we may choose $u_{jk}=1$ for $j$ on sublattice $A$ and $k$ on $B$. The constraint then selects a fermion parity and leaves the band energies unchanged.

## What the field does

**Student:** But $V$ is linear in the spins. Doesn't it destroy the conserved fluxes at once?

**Lecturer:** It changes them, so its first-order projection vanishes. At site $j$, $\sigma_j^\alpha$ anticommutes with the two $W_p$ whose outward link is not of type $\alpha$. Those are the two hexagons sharing the $\alpha$-link. One spin operator therefore flips the fluxes on both sides of one link.

Second order can restore the fluxes if both operators belong to the same link. On one site this gives a constant. On the two ends it gives $\sigma_j^\alpha\sigma_k^\alpha$, a shift of $J_\alpha$. These terms are even under time reversal. We keep the lowest order of each kind, even and odd, and so drop this shift beside $J$.

**Student:** And third order? I can imagine many triples.

**Lecturer:** Three link flips must cancel on every hexagon. Draw a line between the centres of the two hexagons flipped by each operator. The three lines must close, so they form a triangle around one lattice site $v$. They cross its three links, one each of type $x$, $y$ and $z$. The coefficient therefore contains $h_xh_yh_z$.

Each operator can act at $v$ or at the far end of its link:

- If two or three act at $v$, opposite orderings cancel once all energy denominators are equal, because different Pauli matrices anticommute.
- If one acts at $v$, we obtain a product such as $\sigma_j^x\sigma_v^z\sigma_k^y$, where $j$ and $k$ are the $x$- and $y$-neighbours of $v$.
- If none acts at $v$, we obtain a product on its three neighbours, which is a four-Majorana interaction.

**Student:** Equal denominators is a strong word.

**Lecturer:** It is a premise. We replace every intermediate resolvent by $-1/E_v$ with $E_v=\eta J$. Here $\eta$ is a positive number, and $J$ is the scale because it is the sole energy in $H_0$. We take $|\mathbf h|\ll E_v$. The operators on three different sites commute and occur in $3!$ orders, hence

$$6\,\frac{(-h_x)(-h_y)(-h_z)}{(-E_v)^2}\,\sigma_j^x\sigma_v^z\sigma_k^y=-\kappa\,\sigma_j^x\sigma_v^z\sigma_k^y,
\qquad \boxed{\kappa=\frac{6h_xh_yh_z}{\eta^2J^2}} .$$

The prefactor $6/\eta^2$ belongs to this closure premise.

**Student:** The four-Majorana term has the same order. Can you discard it?

**Lecturer:** Not by counting powers. Its omission is another premise: from here on we study the quadratic model with the second kind of term. The gap and topology derived below are those of that model.

## The Majorana bands

**Student:** A product of three spins does not look quadratic.

**Lecturer:** Use $\sigma_v^z=-i\sigma_v^x\sigma_v^y$ and the link formula:

$$\sigma_j^x\sigma_v^z\sigma_k^y
=-i(\sigma_j^x\sigma_v^x)(\sigma_v^y\sigma_k^y)
=i\,u_{jv}u_{vk}\,c_jc_k=-i\,c_jc_k .$$

The last sign holds for $v$ on either sublattice, because one $u$ is $+1$ and the other $-1$. The cyclic permutations work in the same way. Thus

$$H_{\rm eff}=iJ\sum_{\langle jk\rangle,\,j\in A}c_jc_k+i\kappa\sum_v\left(c_{v,x}c_{v,y}+c_{v,y}c_{v,z}+c_{v,z}c_{v,x}\right),$$

where $c_{v,\alpha}$ is the operator on the $\alpha$-neighbour of $v$.

Let the vectors from $A$ to $B$ be, for link length $d$,

$$\boldsymbol\delta_x=d(1,0),\quad
\boldsymbol\delta_y=d\left(-\tfrac12,\tfrac{\sqrt3}{2}\right),\quad
\boldsymbol\delta_z=d\left(-\tfrac12,-\tfrac{\sqrt3}{2}\right).$$

They run counterclockwise seen from the positive normal. This convention fixes all signs of circulation below.

For $N$ cells set $c_A(\mathbf R)=\sqrt{2/N}\sum_{\mathbf k}e^{i\mathbf k\cdot\mathbf R}a_{\mathbf k}$, and likewise $c_B$ with $b_{\mathbf k}$. Reality of the Majoranas requires $a_{-\mathbf k}=a_{\mathbf k}^\dagger$. Combining $\mathbf k$ with $-\mathbf k$ gives, up to a constant,

$$H_{\rm eff}=\frac12\sum_{\mathbf k}\Psi_{\mathbf k}^\dagger\mathcal H_{\mathbf k}\Psi_{\mathbf k},\qquad
\mathcal H_{\mathbf k}=\begin{pmatrix}-4\kappa S&2iJg\\-2iJg^*&4\kappa S\end{pmatrix},$$

with $\Psi_{\mathbf k}=(a_{\mathbf k},b_{\mathbf k})^T$ and

$$g=\sum_\alpha e^{i\mathbf k\cdot\boldsymbol\delta_\alpha},\qquad
S=\sum_{(\alpha\beta)=(xy),(yz),(zx)}\sin\mathbf k\cdot(\boldsymbol\delta_\alpha-\boldsymbol\delta_\beta).$$

The excitation energy is the positive eigenvalue

$$\varepsilon_{\mathbf k}=\sqrt{4J^2|g|^2+16\kappa^2S^2}.$$

**Student:** Where is the minimum?

**Lecturer:** At $\kappa=0$ it is where three unit phasors add to zero, so they must be $120^\circ$ apart. This happens at $\pm\mathbf K$, with $\mathbf K=(0,4\pi/(3\sqrt3d))$. At $+\mathbf K$ the phases for $x,y,z$ are $0,2\pi/3,-2\pi/3$, and

$$S(\mathbf K)=-\frac{3\sqrt3}{2},\qquad -4\kappa S(\mathbf K)=6\sqrt3\,\kappa\equiv M .$$

At $-\mathbf K$ the sign is reversed. Put $\mathbf k=\mathbf K+\mathbf p$. To first order,

$$g=\frac{3id}{2}(p_x+ip_y),\qquad 2iJg=-w(p_x+ip_y),\qquad w=3Jd .$$

Near either cone $\varepsilon^2=w^2p^2+M^2$ plus terms of order $\kappa^2p^2$ and $J^2d^3p^3$. For sufficiently small $|\kappa|/J$ the first term makes the energy rise away from the cone. Outside small discs around the cones, $|g|$ has a positive lower bound. The fermion gap is therefore

$$\boxed{\Delta=6\sqrt3\,|\kappa|} .$$

**Student:** Is that the distance between the positive and negative bands?

**Lecturer:** No. That distance is $2\Delta$. Majorana operators at $\mathbf k$ and $-\mathbf k$ are not independent, and the energy to create one fermion is $\Delta$.

## The Chern number

**Student:** The masses at the two cones have opposite signs. Surely their topological contributions cancel.

**Lecturer:** The handedness of the cones also reverses. Write $\mathcal H_{\mathbf k}=\mathbf d\cdot\boldsymbol\tau$, with Pauli matrices $\tau$ in sublattice space, and $\mathbf n=\mathbf d/|\mathbf d|$. Let $P=(1-\mathbf n\cdot\boldsymbol\tau)/2$ project on the negative band. Define its Chern number by

$$\nu=\frac{1}{2\pi i}\int d^2k\,\mathrm{Tr}\,P[\partial_xP,\partial_yP]
=-\frac1{4\pi}\int d^2k\,\mathbf n\cdot(\partial_x\mathbf n\times\partial_y\mathbf n).$$

The linear expansions are

$$\mathbf d_{+}=(-wp_x,\,wp_y,\,M),\qquad
\mathbf d_{-}=(-wp_x,\,-wp_y,\,-M).$$

In both cases $\mathbf d\cdot(\partial_x\mathbf d\times\partial_y\mathbf d)=-Mw^2$. A disc of radius $p_0$ around either cone contributes

$$\frac12\int_0^{p_0}\frac{Mw^2p\,dp}{(w^2p^2+M^2)^{3/2}}
=\frac{\mathrm{sgn}M}{2}\left(1-\frac{|M|}{\sqrt{w^2p_0^2+M^2}}\right).$$

**Student:** That is less than one half for any finite disc.

**Lecturer:** Let $\kappa\to0$ first and then shrink the disc. Each cone contributes $\mathrm{sgn}(M)/2$. Outside the discs $n_z$ is proportional to $\kappa$, so the curvature there vanishes in the same limit. Since $\nu$ is an integer, it equals $\mathrm{sgn}\,\kappa$ for small nonzero $\kappa$. It cannot change at larger $|\kappa|$ of the same sign, because $g$ vanishes only at $\pm\mathbf K$, where $S\ne0$. Hence

$$\boxed{\nu=\mathrm{sgn}\,\kappa=\mathrm{sgn}(h_xh_yh_z)} .$$

## The edge mode

**Student:** An integer in momentum space carries no heat. Show me the mode.

**Lecturer:** Let the crystal occupy $x\le0$ and end in a column of $A$ sites whose $x$-links are cut. The repeat length along the edge is $\ell=\sqrt3d$. At $\kappa=0$ seek a zero mode on $A$, with amplitude $\psi_ne^{iqy}$ in column $n=0,1,\ldots$ counted inward. At each $B$ site the amplitudes of its three neighbours must add to zero:

$$\psi_{n+1}+2\cos(q\ell/2)\,\psi_n=0,\qquad \psi_{n+1}=\lambda\psi_n,\quad \lambda=-2\cos(q\ell/2).$$

The mode decays inward if $|\lambda|<1$, that is for $2\pi/3<q\ell<4\pi/3$.

Now take the expectation value of the $\kappa$ term. A term $i\kappa c_jc_k$ gives the one-particle matrix the element $2i\kappa$ from $k$ to $j$, and its conjugate. Around a $B$ site between columns $n$ and $n+1$ the amplitudes on the $x,y,z$ neighbours are $\lambda\psi_n$, $\psi_ne^{-iq\ell/2}$ and $\psi_ne^{iq\ell/2}$, up to a common phase. Its contribution is

$$-4\kappa|\psi_n|^2\left[\sin q\ell-2\lambda\sin(q\ell/2)\right]=-12\kappa|\psi_n|^2\sin q\ell .$$

With $\sum_n|\psi_n|^2=1$,

$$\varepsilon_{\rm edge}(q)=-12\kappa\sin q\ell$$

to first order in $\kappa$. It crosses zero once, at $q\ell=\pi$, with slope $12\kappa\ell$. At the ends of its interval its magnitude is $6\sqrt3|\kappa|$, the bulk gap. For $\kappa>0$ the mode on this right-hand edge moves towards $+y$, which is counterclockwise.

**Student:** Why is it half a mode?

**Lecturer:** The edge operators obey $\gamma_{-q}=\gamma_q^\dagger$, and $q\ell=\pi$ and $-\pi$ are the same momentum. The branch is thus its own conjugate. Its positive energies describe the independent excitations, while its negative energies repeat them. This is one chiral Majorana mode, with central charge $c=1/2$.

**Student:** Cutting the $x$-links leaves unpaired $b^x$ operators. Won't the field couple them to your mode?

**Lecturer:** It does, through $-h_x\sigma^x=-ih_xb^xc$ at the edge. The explicit calculation set this edge term to zero, which leaves the $b^x$ at zero energy and without velocity. Restoring it may rearrange the edge bands. Bulk–edge correspondence for a gapped quadratic Hamiltonian still fixes the number of modes moving one way minus the number moving the other.

## The heat current

**Student:** Then the conductivity should depend on the edge velocity, hence on $\kappa$.

**Lecturer:** It cancels. Let the edge be in equilibrium at temperature $T$, with $k_BT\ll\Delta$ and no thermally excited fluxes. With velocity $\hbar^{-1}d\varepsilon/dq$, the thermal energy current is

$$I(T)=\int_{\varepsilon>0}\frac{dq}{2\pi}\,\frac1\hbar\frac{d\varepsilon}{dq}\,\frac{\varepsilon}{e^{\varepsilon/k_BT}+1}
=\frac{(k_BT)^2}{2\pi\hbar}\int_0^\infty\frac{x\,dx}{e^x+1}
=\frac{\pi k_B^2T^2}{24\hbar}.$$

The upper limit is infinite because $k_BT\ll\Delta$, and the last integral is $\pi^2/12$.

Define $\kappa_{xy}$ by $j_x=-\kappa_{xx}\partial_xT-\kappa_{xy}\partial_yT$. The subscripts distinguish these conductivities from the coupling $\kappa$. In a strip along $x$ with counterclockwise modes, the lower edge carries energy towards $+x$ and the upper edge towards $-x$. The net current is $I(T_{\rm lower})-I(T_{\rm upper})$. For a small difference it equals $-(dI/dT)$ times the strip width times $\partial_yT$. Division by the width gives, per layer,

$$\boxed{\frac{\kappa_{xy}^{\rm layer}}{T}=\mathrm{sgn}(h_xh_yh_z)\,\frac{\pi k_B^2}{12\hbar}} .$$

**Student:** Half of what, precisely?

**Lecturer:** Of the Kalmeyer–Laughlin value. That chiral spin liquid has one chiral boson at its edge, with $c=1$. The Fermi factor is replaced by $1/(e^x-1)$ and the integral by $\pi^2/6$. Its magnitude of $\kappa_{xy}^{\rm layer}/T$ is $\pi k_B^2/(6\hbar)$. In both cases the magnitude is $c\,\pi k_B^2/(6\hbar)$.

## Reading a thermal Hall value

**Student:** Suppose someone hands me thermal Hall data on the layered honeycomb magnet Na₂Co₂TeO₆. What would I compare?

**Lecturer:** Use a model magnet as a stand-in for the compound. Its assumed parameters are $J=2$ meV, $\eta=2$, an isotropic $g$-factor of 4 and a layer spacing $s=0.6$ nm. The results belong to this model and do not establish the state of the compound.

Apply 5 T with equal positive components along the three spin axes, so that

$$h_x=h_y=h_z=\frac{g_L\mu_BB}{2\sqrt3},$$

where $g_L$ is the $g$-factor. Each component is 0.334 meV. The formulas above give $\kappa=0.0140$ meV and $\Delta=0.145$ meV, or $\Delta/k_B=1.69$ K.

**Student:** So at what temperature may I use the plateau?

**Lecturer:** Take 0.1 K, where $k_BT/\Delta=0.0592$, and keep the premise that no fluxes are excited. The part of the edge integral above $\Delta$ is a fraction 1.0 × 10⁻⁶ of the whole.

One layer has $\kappa_{xy}^{\rm layer}/T=4.73 \times 10^{-13}$ W/K². A stack of independent, equally oriented layers has

$$\kappa_{xy}=\frac{\pi k_B^2T}{12\hbar s}=7.89 × 10⁻⁵\ \mathrm{W/(K\,m)} .$$

The Kalmeyer–Laughlin value for the same stack is 1.58 × 10⁻⁴ W/(K m).

**Student:** Let me invent a reading of 7.5 × 10⁻⁵ W/(K m).

**Lecturer:** Then

$$c=\frac{6\hbar s\,\kappa_{xy}}{\pi k_B^2T}=0.475 .$$

This is nearer to $1/2$ than to $1$. If the field is reversed, all three components change sign, so the model predicts the opposite sign of $\kappa_{xy}$ with the same magnitude.